# The end state of a semi-infinite Rice-Mele chain

## Problem

A chain of atoms fills a half-line. Its unit cells are numbered $n=1,2,3,\dots$ from the end, and each holds two sites, $A_n$ and $B_n$, with one orbital per site. The onsite energy is $+D$ on every $A$ site and $-D$ on every $B$ site. An electron hops between $A_n$ and $B_n$ with matrix element $v$, and between $B_n$ and $A_{n+1}$ with matrix element $w$. The values are

$$D=0.3\ \text{eV},\qquad v=0.5\ \text{eV},\qquad w=1.0\ \text{eV}.$$

The end site is $A_1$. It therefore has the onsite energy $+0.3$ eV, and the weaker bond is the first one.

Does the chain have a state bound to its end? If so, what is its energy, by what factor does its probability fall from one cell to the next, and is it the only such state?

The orbitals are taken as orthonormal, the electrons as independent, and both hoppings enter the Hamiltonian with a plus sign. The algebra contains only energies and cell numbers, so no physical constant appears in it. Lengths are counted in cells, because no lattice constant is given and none is needed.

## First estimate by scaling

Set $v=0$. The site $A_1$ is then cut off from the rest and carries a state of energy $+D$. The other sites form pairs $B_n$–$A_{n+1}$, whose levels lie at $\pm\sqrt{D^2+w^2}$, roughly a distance $w$ from the middle of the spectrum.

Now let $v$ be small but finite. The isolated state leaks into the next pair. The leaked amplitude is of the order of the coupling divided by the energy distance, $v/w=1/2$, so the probability on the next $A$ site is of the order of

$$\left(\frac{v}{w}\right)^2=\frac14$$

of that on the end site. If all cells beyond the second are ignored, the end site holds about $1/(1+\tfrac14)=0.8$ of the electron.

The energy is less certain. A coupling $v$ to levels at a distance $w$ can shift a level by an amount of the order of

$$\frac{v^2}{w}=0.25\ \text{eV}.$$

Scaling thus suggests a state near $+0.3$ eV, but with a possible shift almost as large as the energy itself.

## Exact solution

**The site equations.** Let $a_n$ and $b_n$ be the amplitudes on $A_n$ and $B_n$. Projecting $H\psi=E\psi$ on each site gives, for $n\ge1$,

$$(E-D)\,a_n=v\,b_n+w\,b_{n-1},\tag{1}$$
$$(E+D)\,b_n=v\,a_n+w\,a_{n+1}.\tag{2}$$

The site $A_1$ has no left neighbour. Equation (1) covers it as well if we set

$$b_0=0.\tag{3}$$

This is the sole place where the end enters. A bound state must also be normalizable: $\sum_n(a_n^2+b_n^2)$ must be finite. The cases $E=D$ and $E\neq D$ need separate treatment, because the left side of (1) vanishes in the first.

**Case $E=D$.** Equation (1) becomes $v\,b_n=-w\,b_{n-1}$. Since $b_0=0$, it gives $b_1=0$, then $b_2=0$, and so on: every $b_n$ vanishes. Equation (2) then reads $0=v\,a_n+w\,a_{n+1}$, so

$$a_{n+1}=-\frac{v}{w}\,a_n,\qquad a_n=a_1\left(-\frac{v}{w}\right)^{n-1}.\tag{4}$$

Physically, each $B$ site receives two hopping contributions, one from each neighbour, and they cancel. The electron stays on the $A$ sites, all of which have onsite energy $+D$, and this is why its energy is $+D$.

Write $r=v/w$. The norm is a geometric series,

$$\sum_{n=1}^{\infty}a_n^2=a_1^2\sum_{n=1}^{\infty}r^{2(n-1)}=\frac{a_1^2}{1-r^2},$$

which converges if and only if $r<1$, that is, $v<w$. Setting it equal to one gives $a_1^2=1-r^2$, and the probability in cell $n$ is

$$P_n=(1-r^2)\,r^{2(n-1)}.\tag{5}$$

**Case $E\neq D$.** Multiply (2) by $E-D$ and replace $(E-D)a_n$ and $(E-D)a_{n+1}$ by means of (1):

$$(E^2-D^2)\,b_n=v\,(v\,b_n+w\,b_{n-1})+w\,(v\,b_{n+1}+w\,b_n).$$

Collecting the terms in $b_n$ on the left gives

$$(E^2-D^2-v^2-w^2)\,b_n=vw\,(b_{n-1}+b_{n+1}),\qquad b_0=0.\tag{6}$$

This is the equation of a uniform chain that ends at a hard wall. The trial form $b_n=\lambda^n$ solves the recurrence if

$$\lambda+\frac1\lambda=\frac{E^2-D^2-v^2-w^2}{vw}.\tag{7}$$

The two roots are $\lambda$ and $1/\lambda$. If they differ, the combination that vanishes at $n=0$ is $b_n=C(\lambda^n-\lambda^{-n})$. For $|\lambda|\neq1$ one of its terms grows without limit. For $\lambda=e^{ik}$ it is proportional to $\sin kn$, which does not decay. If the roots coincide, $\lambda=\pm1$ and $b_n=Cn\lambda^n$, which grows. Normalization therefore forces $C=0$, so all $b_n$ vanish. Equation (1) then reads $(E-D)a_n=0$, and since $E\neq D$, all $a_n$ vanish too. No bound state exists in this case.

The end state at $E=+D$ is therefore the only one.

**Position in the gap.** Far from the end the states are Bloch waves, $a_n=\alpha e^{ikn}$ and $b_n=\beta e^{ikn}$. Equations (1) and (2) become

$$(E-D)\alpha=(v+we^{-ik})\beta,\qquad (E+D)\beta=(v+we^{ik})\alpha.$$

Multiplying them and cancelling $\alpha\beta$ gives

$$E^2=D^2+v^2+w^2+2vw\cos k.\tag{8}$$

The right side is smallest at $k=\pi$, so the gap edges are

$$E=\pm\sqrt{D^2+(w-v)^2}=\pm\sqrt{0.09+0.25}\ \text{eV}=\pm0.583\ \text{eV}.$$

The gap is 1.166 eV wide. The end state lies inside it, 0.283 eV below the upper band.

**Numbers.** With $r=1/2$, the energy is $+0.3$ eV, the amplitude changes by the factor $-1/2$ per cell, and the probability falls by a factor of 4 per cell:

$$P_1=\tfrac34=0.750,\quad P_2=\tfrac{3}{16}=0.188,\quad P_3=\tfrac{3}{64}=0.047.$$

The first three cells hold 98.4% of the electron. The probability falls by a factor $e$ over $1/\ln4=0.72$ cells.

A separate calculation builds the Green function of the end site by adding cells until it converges, and sums its poles between $-0.5$ and $+0.5$ eV. It finds a weight of 0.750 at an energy of $+0.300$ eV, as shown in the numerical output.

## Comparison of the two

The estimate $(v/w)^2$ for the decay agrees with the exact result. The estimated end-site probability, 0.8, is 7% above the exact 0.75, because it leaves out the cells beyond the second.

The energy estimate allowed a shift of order 0.25 eV, whereas the exact shift is zero. The reason shows in second-order perturbation theory. Let $\varepsilon=\sqrt{D^2+w^2}$. The pair $B_1$–$A_2$ has levels at $+\varepsilon$ and $-\varepsilon$, with probabilities $(\varepsilon-D)/2\varepsilon$ and $(\varepsilon+D)/2\varepsilon$ on $B_1$, the site that $A_1$ couples to. Their contributions to the shift of the end level are

$$\frac{v^2}{D-\varepsilon}\,\frac{\varepsilon-D}{2\varepsilon}=-\frac{v^2}{2\varepsilon},\qquad
\frac{v^2}{D+\varepsilon}\,\frac{\varepsilon+D}{2\varepsilon}=+\frac{v^2}{2\varepsilon}.$$

The upper level pushes the state down, the lower level pushes it up, and the two cancel. Scaling gives the order of magnitude of each push but not its sign. The exact solution shows that no shift remains at any $v<w$.

The decay does not depend on $D$, although the distance to the band edge does. In (2), $D$ appears only in the product $(E+D)\,b_n$, which vanishes because every $b_n$ is zero. The ratio $-v/w$ in (4) is therefore fixed by the hoppings alone.

## Other terminations

If the end site is the one at $-0.3$ eV and the weaker bond still comes first, the derivation holds with $D$ replaced by $-D$. The state then lies at $-0.3$ eV with the same decay. Onsite energies of $\pm0.3$ eV thus fix the answer only once the end site is named.

If the stronger bond comes first, $v/w=2$. The solution (4) then grows into the chain, and the ideal end has no bound state. A strong enough potential on the end site can still bind one: $-0.5$ eV gives a state in the gap at $+0.544$ eV. In the limit $v\to w$ from below, the decay length diverges while the gap edge in (8) moves to $|D|$, so the state merges with the band.

## A chain of finite length

A chain of $N$ complete cells ends on $B_N$. By the same argument from the other side, this end has a state on the $B$ sites with energy $-D$ and amplitudes $b_n=\sqrt{1-r^2}\,(-r)^{N-n}$, up to corrections that vanish for large $N$. The hopping matrix element between the two end states is $\sum_n b_n(v\,a_n+w\,a_{n+1})$. By (4) each bracket vanishes except the last, where $a_{N+1}$ is missing. What remains is $v\,a_Nb_N$, of magnitude

$$s=v(1-r^2)r^{N-1}=w(1-r^2)r^N.$$

The two-level problem with diagonal energies $\pm D$ and coupling $s$ has the energies $\pm\sqrt{D^2+s^2}$. For $N=10$, $s=0.75/1024\ \text{eV}=7.3\times10^{-4}$ eV, and the end state rises by about $s^2/2D=8.9\times10^{-7}$ eV. A finite chain of complete cells therefore shows two gap states, of which one belongs to the far end, provided it is long enough, $N>r/(1-r)$, which here means $N\ge2$. A chain that ends on an $A$ site has only the gap state at $+D$.

## What the ideal model leaves out

A metal contact at the end can change the potential at the last atoms and let electrons escape. The chain itself can also have hoppings beyond nearest neighbours. These three effects can be sized to first order, provided they are small compared with the 0.283 eV to the nearest band. The strengths below are illustrative and do not describe a particular system.

- A potential $U$ on the end site shifts the energy by $P_1U$. For $U=0.10$ eV this is $+0.075$ eV; the full diagonalization gives $+0.073$ eV.
- A hopping $t_2$ between like sites of neighbouring cells, present along the whole chain, shifts it by $2t_2\sum_n a_na_{n+1}=-2rt_2$. For $t_2=0.05$ eV this is $-0.050$ eV; the full result is $-0.052$ eV.
- A contact that gives the isolated end site an energy-independent width $\Gamma$ adds $-i\Gamma/2$ to its onsite energy. The state acquires the width $P_1\Gamma$. For $\Gamma=0.10$ eV this is 0.075 eV, and the full result agrees to that accuracy.

The value $+0.3$ eV is thus a property of the ideal model. An end-site potential or a contact width of 0.1 eV shifts or broadens the level by about three quarters of that amount. A single chain also says nothing about the number of such states per unit length of a real edge. The calculation therefore cannot tell how strongly such states influence a Schottky barrier.

## Computed results

```
onsite energy of end site A: +0.300 eV; of B: -0.300 eV
first hopping v: 0.500 eV; second hopping w: 1.000 eV
bulk gap edges: -0.5831 and +0.5831 eV
bulk gap: 1.1662 eV
Semi-infinite chain, from the end Green function:
  end-state energy: +0.300000 eV
  probability on the end site: 0.750000
  energy variance of gap weight: 2.8e-17 eV^2
  energy if the end site is the -D site: -0.300000 eV
  gap weight if strong bond is first: 4.0e-17
Wavefunction, from a chain of 40 cells:
  cell 1: amplitude on A +0.866025, probability 0.750000, sum 0.750000
  cell 2: amplitude on A -0.433013, probability 0.187500, sum 0.937500
  cell 3: amplitude on A +0.216506, probability 0.046875, sum 0.984375
  cell 4: amplitude on A -0.108253, probability 0.011719, sum 0.996094
  cell 5: amplitude on A +0.054127, probability 0.002930, sum 0.999023
  amplitude ratio per cell: -0.500000
  probability falls per cell by a factor: 4.000000
  1/e length of probability: 0.7213 cells
  gap states of the finite chain: -0.300000, +0.300000 eV
Finite chain of 10 cells:
  coupling of the two ends, diagonalized: 7.3243e-04 eV
  coupling of the two ends, formula: 7.3242e-04 eV
  energy shift of the end state: 8.94e-07 eV
Effects left out of the ideal end (full result; first order):
  end-site potential 0.10 eV, shift: +0.0732; +0.0750 eV
  same-sublattice hopping 0.05 eV, shift: -0.0515; -0.0500 eV
  contact width 0.10 eV on end site, state width: 0.0751; 0.0750 eV
```
